One Response Solve for the MP2 Gradient: The Z-Vector Interchange, part 2

The task is the nuclear gradient of the closed-shell MP2 energy for N nuclei with coordinates x, with real canonical RHF orbitals, in atomic units. Indices i–l are occupied, a–c virtual, p–s any; (pq|rs) is in charge-cloud order. h, f and C are the one-electron, Fock and coefficient matrices, ε_p the orbital energies, V_nn the nuclear repulsion.

Orbital rotations κ are fixed by f_ai = 0. With L = ∂E/∂κ, A = ∂f/∂κ, B^x = ∂f/∂x at fixed κ and κ^x = dκ/dx,

dE/dx = ∂E/∂x + Lᵀκ^x = ∂E/∂x − LᵀA⁻¹B^x.  (2)

Aᵀz = L,  dE/dx = ∂E/∂x − zᵀB^x.  (3)

The direct road finds κ^x for every x, the Z-vector road one z.

The MP2 functional J is stationary in the amplitudes t, which stay fixed; t̃_ij^ab = 2t_ij^ab − t_ij^ba. D is the unrelaxed correlation density, with D_ai = 0. For δC = CU, J changes by ΣU_pq W_J,pq, where W_J = W[D] + W_pair (W_pair from the pair integrals) and L_ai = W_J,ai − W_J,ia. Since J sums over complete orbital spaces, W_J,ij = W_J,ji and W_J,ab = W_J,ba. For symmetric M,

G(M)_pq = Σ_rs M_rs [2(pq|rs) − (pr|qs)],  (12)

W[M]_rp = 2(fM)_rp + 2 n_p G(M)_rp,  (13)

with n_p 1 for occupied and 0 for virtual columns. Also,

δE_HF = 4 Σ_rk U_rk f_rk.  (17)

A is symmetric and one quarter of the second-derivative matrix of E_HF; Z has Z_ai = Z_ia = z_ai and zeros elsewhere:

A_ai,bj = δ_ab δ_ij (ε_a − ε_i) + 4(ai|bj) − (ab|ij) − (aj|ib).  (19)

(ε_a − ε_i) z_ai + G(Z)_ai = L_ai.  (20)

With dC/dx = CU, and S^x and f^[x] built from differentiated basis integrals and undifferentiated coefficients,

U + Uᵀ + S^x = 0.  (21)

U_ij = −½S_ij^x,  U_ab = −½S_ab^x,
U_ai = κ_ai^x,  U_ia = −S_ia^x − κ_ai^x.  (22)

B_ai^x = f_ai^[x] − ε_i S_ai^x − Σ_kl S_kl^x [2(ai|kl) − (ak|il)].  (23)

L·κ^x = −z·B^x.  (24)

The symmetric choice of U instead shares S_ai^x equally between U_ai and U_ia.

### The relaxed density

Equation (24) still suggests forming B^x for every coordinate. This can be avoided by putting z into the density. The term −Σ z_ai f_ai has the form ΣM_pq f_pq if half of −z is placed in each off-diagonal block:

M_ij = D_ij,  M_ab = D_ab,  M_ai = M_ia = −½z_ai.  (25)

M is the relaxed correlation density. The gradient is the derivative, at fixed t, z and κ, of

E_HF + 2Σ_ijab t̃_ij^ab (ia|jb) + Σ_pq M_pq f_pq.  (26)

Its orbital derivative is collected in

W = W_HF + W[M] + W_pair,  (27)

where, from (17), W_HF,rk = 4f_rk in occupied columns and zero in virtual ones.

Consider the difference W_ai − W_ia. W_HF contributes nothing because f_ai = 0. D and the pair terms contribute L_ai. The z part of M contributes

2ε_a M_ai − 2ε_i M_ia = −(ε_a − ε_i) z_ai

through 2fM, and −G(Z)_ai through 2G(M), since this part of M is −½Z. Altogether,

W_ai − W_ia = L_ai − (Az)_ai = 0.  (28)

The Z-vector equation is thus the condition that the occupied-virtual blocks of W be each other's transpose. The diagonal blocks are also symmetric. For D and the pair terms this was shown above. W_HF,ij is 4ε_i δ_ij. The z part adds the symmetric matrix 2G(M)_ij to the occupied block and nothing to the virtual block.

With W symmetric, the antisymmetric part of U drops out, and (21) gives

Σ_pq U_pq W_pq = ½ Σ_pq (U_pq + U_qp) W_pq = −½ Σ_pq S_pq^x W_pq.  (29)

This holds for any U compatible with orthonormality. In the example the largest asymmetry of W is 0.116 hartree before z is included and 8 × 10⁻¹² hartree afterwards. The check needs no nuclear derivatives.

### The gradient in the atomic-orbital basis

Greek letters label basis functions. Define

P_μν = 2Σ_k C_μk C_νk,
M_μν = Σ_pq C_μp M_pq C_νq,
W_μν = Σ_pq C_μp W_pq C_νq.  (30)

The one-electron part of (26) is Σ(P + M)_μν h_μν. The two-electron part of E_HF is

½ Σ P_μν P_λσ [(μν|λσ) − ½(μλ|νσ)].

The term with M has M_μν in place of ½P_μν. Both are combined with Q = ½P + M. In the exchange term, renaming ν ↔ λ brings the integral to the standard order. With the pair term added,

Γ_μνλσ = Q_μν P_λσ − ½ Q_μλ P_νσ
  + 2 Σ_ijab t̃_ij^ab C_μi C_νa C_λj C_σb.  (31)

The gradient is

dE/dx = Σ_μν (P + M)_μν h_μν^x + Σ_μνλσ Γ_μνλσ (μν|λσ)^x
  − ½ Σ_μν W_μν S_μν^x + V_nn^x.  (32)

Here a superscript x on a basis integral means its complete nuclear derivative. For h this includes the motion of the basis functions and of the attracting nucleus. Equation (32) contains neither κ^x nor B^x. If M, W and the pair part of Γ are set to their Hartree-Fock values, M = 0 and W = W_HF, with no pair part, it becomes the Hartree-Fock gradient.

One factor deserves care in a program. For a function centred on atom A, the derivative with respect to the nuclear position is minus the derivative with respect to the electron coordinate. Suppose that Γ has been averaged over the exchanges μ ↔ ν, λ ↔ σ and of the two pairs. The four places where the moving function can stand then contribute equally, and the two-electron term becomes

−4 Σ_(μ on A) Σ_νλσ Γ_μνλσ (∂μ ν|λσ),  (33)

where ∂ acts on the electron coordinate along x. Without the averaging, the factor 4 is not justified.

The order of work is as follows.

1. Converge the RHF equations tightly, since (23) and (28) use f_ai = 0.
2. Form t, t̃ and D, then W_J and L.
3. Solve (20) for z.
4. Form M and W, and check that W is symmetric.
5. Transform M, W and t̃ to the basis functions and form Γ.
6. Contract with the derivative integrals, adding each to the atom concerned.

The error from an incomplete solve can be stated in advance. Let r = L − Az be the residual of an approximate z. Then

−z·B^x − L·κ^x = z·Aκ^x − L·κ^x = −r·κ^x.

Using (29) with the slightly unsymmetric W adds −½Σ r_ai S_ai^x. The gradient error is therefore −Σ r_ai (κ_ai^x + ½S_ai^x), which is linear in the residual. In the example the solver stops when the norm of r is below 10⁻¹⁰ times the norm of L. That norm is 0.298 hartree, so the residual is below 3 × 10⁻¹¹ hartree.

### Operation count

Let n be the number of basis functions. With all two-electron integrals stored and neither permutational symmetry nor screening used, one construction of G takes about n⁴ multiplications. Let m be the number of Hessian products per solve. The iterative work is then

direct road: 3N·m·n⁴,
Z-vector road: m·n⁴.  (34)

If n grows in proportion to N and m stays constant, the response work grows with the fifth power of system size on the direct road and with the fourth on the other. The constancy of m is an assumption here; one molecule cannot test it.

The MP2 step has its own cost. Transforming the first index of the two-electron integrals to the occupied orbitals takes n_occ·n⁴ multiplications, where n_occ is their number. Relative to this single step, the response work is 3N·m/n_occ on the direct road and m/n_occ on the Z-vector road. The interchange does not lower the fifth-power growth of the MP2 step. It prevents the response from adding a second fifth-power term with a large prefactor.

Derivative integrals are still required for every coordinate, but each is used once, in (32). The saving also depends on what is asked for. For a single coordinate, both roads need one solve. For several energies, each has its own L and needs its own z, so the advantage shrinks with each further energy and is gone when there are as many energies as solves on the direct road.

For second derivatives the response vectors return: differentiating z·B^x with respect to another coordinate y involves the change of B^x with the orbitals, and hence κ^y.

### The Mg2O2 ring

The example is a ring of two MgO units with chosen coordinates, distorted so that no symmetry makes a component vanish. In ångström they are Mg1 (1.30, 0.05, 0.00), Mg2 (−1.25, 0.00, 0.10), O1 (0.05, 1.40, 0.00) and O2 (0.00, −1.35, 0.05). The level is all-electron MP2/6-31G. This basis has no polarization functions, and correlation is treated to second order, so the forces illustrate the method and are not predictions for the molecule. With d functions added (6-31G*), the Mg1 x component listed below changes from −0.0043 to +0.0154 hartree/bohr, reversing its sign. O1 y changes from −0.0321 to −0.0258, and Mg1 y and O1 x each move by about 0.001. The digits quoted below therefore refer to the 6-31G basis only.

There are 44 basis functions, 20 occupied and 24 virtual orbitals. A response system thus has 20 × 24 = 480 unknowns. The lowest eigenvalue of A is 0.112 hartree, so the RHF solution is a minimum in the sense explained after (19), and conjugate gradients can be used.

Four components of the gradient, in hartree/bohr, show how the response enters:

Mg1 x: total −0.004327, response −0.006033
Mg1 y: total 0.013956, response 0.000408
O1 x: total 0.012694, response 0.000221
O1 y: total −0.032073, response −0.010977

For O1 y the response is 0.010977/0.032073, or 34 per cent of the total, with the choice (22); with the symmetric choice of U the response term is −0.005801 hartree/bohr, or 18 per cent. The force is minus the gradient and points outward from the ring. For Mg1 x, leaving out the response would give

−0.004327 + 0.006033 = 0.001706 hartree/bohr,

which has the wrong sign. For O1 x the response is less than 2 per cent of the total. A check on that component alone could miss a faulty response term if its tolerance were loose.

The direct and interchanged response terms agree to 6 × 10⁻¹³ hartree/bohr. That agreement tests the regrouping but would not reveal an error common to L and both roads. Finite differences of complete SCF and MP2 calculations supply the independent test. For O1 x, they and (32) both give 0.0126943 hartree/bohr, or 0.653 eV/Å.

Along a random unit direction in the space of all twelve coordinates, both give 0.0008216 hartree/bohr. Without the response the result would be lower by 0.004907, that is, −0.004085 hartree/bohr. Here the omitted term is about six times the derivative itself.

The direct road used 236 Hessian products for its 12 solves, an average of 19.7. The Z-vector solve used 18. The ratio is

236/18 = 13.1,

slightly above 12 because the average direct solve needed more iterations than the solve for z. With n⁴ = 3.75 × 10⁶, the products cost 8.85 × 10⁸ and 6.75 × 10⁷ multiplications. The first step of the integral transformation, counted as above, costs 20 × 3.75 × 10⁶ = 7.5 × 10⁷. The direct response is thus about 12 times this step, and the Z-vector response 0.9 times.

The comparison with twelve solves can be made stricter. If all nuclei and their basis functions move together, every basis integral stays the same. The sum of B^x over the atoms therefore vanishes for each Cartesian direction. These three relations leave at most 3N − 3 = 9 independent right-hand sides, and the computed rank is 9. A direct program that used them would need nine solves. At the average cost found here this is about 177 products. Rigid rotations reduce the count further. They do not make B^x vanish, because the p functions keep their fixed Cartesian orientation, but each shell is carried into itself and the energy is unchanged. Therefore Σ_A R_A × ∂E/∂R_A = 0, where R_A is the position of nucleus A. For a nonlinear molecule this gives three more relations among the gradient components, so only 3N − 6 = 6 of them need a solve. That is about 118 products, between six and seven times the 18 of the Z-vector road. The number grows with N, whereas the Z-vector road keeps to one solve.

### Where the formulas need extension

If core orbitals are left out of the correlation treatment, the sums in J no longer run over the complete occupied space. The argument for W_J,ij = W_J,ji then fails between core and correlated orbitals. The conditions f_ij = 0 for those pairs must be added to f, with their own elements of z. The interchange (3) applies to the enlarged set, but the enlarged A is not symmetric: an occupied-virtual rotation changes f_ij, whereas a rotation between core and correlated orbitals leaves f_ai = 0. The transpose in (3) must therefore be kept. It gives the new elements of z by division by orbital-energy differences. They then modify the right-hand side of the occupied-virtual equation, for which one solve with the A of (19) still suffices.

For other correlated methods, the amplitudes may not make the energy stationary. Their equations can be included among the conditions f = 0 in the same way, which adds multipliers for the amplitudes. The regrouping in (2) requires differentiable conditions and an invertible A. It makes no use of the particular form of MP2.

The numerical check covers the orbital derivative L, the Z-vector solution, the symmetry of W and the final gradient. It also compares the derivative of the SCF density matrix P along O1 x, built from the directly solved κ^x and the U of (22), with finite differences of SCF calculations; the largest deviation is 8 × 10⁻⁷ per bohr.

Table of computed values

```
Mg2O2, all-electron MP2/6-31G; coordinates in angstrom:
  Mg1    1.30   0.05   0.00
  Mg2   -1.25   0.00   0.10
  O1     0.05   1.40   0.00
  O2     0.00  -1.35   0.05
basis functions n, occupied, virtual: 44, 20, 24
unknowns in one response system: 480
RHF energy: -548.864716 hartree
MP2 correlation energy: -0.323385 hartree
lowest eigenvalue of A: 0.1120 hartree
norm of L: 0.29824 hartree
norm of z: 0.53730 (dimensionless)
L along test rotation, formula: 0.00841280 hartree
L along test rotation, finite difference: 0.00841280 hartree
coordinate: gradient, L.kappa, -z.B (all hartree/bohr)
  Mg1 x   -0.004327   -0.006033   -0.006033
  Mg1 y    0.013956    0.000408    0.000408
  Mg1 z    0.000752   -0.000292   -0.000292
  Mg2 x    0.003889    0.005979    0.005979
  Mg2 y   -0.014051   -0.000418   -0.000418
  Mg2 z    0.000931   -0.000744   -0.000744
  O1  x    0.012694    0.000221    0.000221
  O1  y   -0.032073   -0.010977   -0.010977
  O1  z   -0.000766    0.000702    0.000702
  O2  x   -0.012257   -0.000167   -0.000167
  O2  y    0.032168    0.010988    0.010988
  O2  z   -0.000917    0.000334    0.000334
max |L.kappa + z.B|: 5.6e-13 hartree/bohr
max gradient difference, two roads: 8.8e-13 hartree/bohr
O1 x gradient, Z-vector: 0.0126943 hartree/bohr
O1 x gradient, finite difference: 0.0126943 hartree/bohr
O1 x gradient, converted: 0.6528 eV/angstrom
O1 x error if response omitted: -0.000221 hartree/bohr
random direction, Z-vector: 0.0008216 hartree/bohr
random direction, finite difference: 0.0008216 hartree/bohr
random direction, error without response: -0.004907 hartree/bohr
max error of O1 x density response: 8.0e-07 1/bohr
max asymmetry of W without z: 0.11620 hartree
max asymmetry of W with z: 8.0e-12 hartree
independent right-hand sides B among 12: 9
response solves, direct road: 12; Z-vector road: 1
Hessian products, direct road: 236
Hessian products, Z-vector road: 18
ratio of Hessian products: 13.11
multiplications per dense product, n^4: 3.748e+06
multiplications, direct road: 8.846e+08
multiplications, Z-vector road: 6.747e+07
```
